# Why band offsets need not add up around three materials

**Q:** I have two conduction-band steps calculated by charge-neutrality-level alignment: up by 3.21 eV from silicon to SiO2, then down by 1.07 eV from SiO2 to La2O3. So La2O3 must lie 2.14 eV above silicon when the two touch directly. Band edges are energies, and differences of energies add.

**A:** They add if each material brings a fixed level to every interface. But an offset also contains the potential step of an interface dipole, and that dipole belongs to two materials together. Let us see what your alignment rule says about it.

For material $i$, let $U_i$ be the electron's electrostatic potential energy far from the interface, used as the local vacuum reference. The electron affinity $\chi_i$ and the depth $\Phi_i$ of the charge-neutrality level (CNL) are positive energies measured down from it:

$$E_{C,i}=U_i-\chi_i,\qquad E_{\mathrm{CNL},i}=U_i-\Phi_i .$$

Gap states are neutral when filled up to the CNL. If no charge moved, we would have $U_i=U_j$, and the CNLs would differ by $\Phi_i-\Phi_j$. Charge transfer reduces this misalignment. In the linear model a fraction $S_{ij}$ survives:

$$E_{\mathrm{CNL},j}-E_{\mathrm{CNL},i}=S_{ij}(\Phi_i-\Phi_j),\qquad S_{ij}=S_{ji}.$$

In each material the conduction edge lies $\Phi_i-\chi_i$ above the CNL. The step from $i$ to $j$ is therefore

$$O_{ij}=E_{C,j}-E_{C,i}=(\Phi_j-\chi_j)-(\Phi_i-\chi_i)+S_{ij}(\Phi_i-\Phi_j).$$

With $S_{ij}=1$ this becomes $\chi_i-\chi_j$, the affinity rule. With $S_{ij}=0$ the CNLs line up. These offsets refer to a neutral interface with no field far away on either side.

**Q:** Then I can go round a loop, 1 to 2 to 3 and back to 1. Everything should cancel.

**A:** The terms $\Phi_i-\chi_i$ do cancel, because each appears once with each sign. What remains is

$$L=O_{12}+O_{23}+O_{31}=S_{12}(\Phi_1-\Phi_2)+S_{23}(\Phi_2-\Phi_3)+S_{31}(\Phi_3-\Phi_1).$$

Substitute $\Phi_3-\Phi_1=-(\Phi_1-\Phi_2)-(\Phi_2-\Phi_3)$ and collect terms:

$$L=(S_{12}-S_{31})(\Phi_1-\Phi_2)+(S_{23}-S_{31})(\Phi_2-\Phi_3).$$

If all three factors are equal, $L=0$. Conversely, the two CNL differences can be chosen independently, so $L$ vanishes for every choice only if both brackets vanish, which means equal factors.

The potential step shows the reason. Since $U_j-U_i=O_{ij}+\chi_j-\chi_i$,

$$U_j-U_i=(1-S_{ij})(\Phi_j-\Phi_i).$$

With a common $S$, this is the difference of two bulk quantities, $(1-S)\Phi_j$ and $(1-S)\Phi_i$. With pair factors, that splitting is generally lost.

**Q:** So if I find a loop that closes, its factors must be equal?

**A:** No, closure can be accidental. Setting $L=0$ for given CNLs with $\Phi_1\ne\Phi_3$ gives

$$S_{31}=\frac{S_{12}(\Phi_1-\Phi_2)+S_{23}(\Phi_2-\Phi_3)}{\Phi_1-\Phi_3}.$$

Take CNL depths of 4.95, 5.40 and 5.60 eV, with $S_{12}=0.9$ and $S_{23}=0.5$. The numerator is $0.9(-0.45)+0.5(-0.20)=-0.505$ eV and the denominator is $-0.65$ eV, so $S_{31}=0.777$ closes the loop. Move one CNL and it generally opens again.

Valence bands offer no escape. With gap $G_i$, the valence step is $O_{ij}-(G_j-G_i)$. The gap differences cancel round the loop, leaving the same $L$.

**Q:** Perhaps the pair factors are just an artificial choice. If gap states are a property of each material, why would $S$ depend on the pair?

**A:** Because both sides share the task of screening. Here is a model in which each material keeps its own gap-state profile, whatever its partner. That is a simplification, since real interface states also depend on the partner. The model also fills these states up to a common Fermi level, so such an interface is neutral at one Fermi position only and would pin a semiconductor there. Well-passivated Si/SiO2 is not pinned, so read the model as showing why $S$ belongs to a pair, not as a description of that interface.

Let material $i$ have relative permittivity $\varepsilon_i$ and gap states of density $g_i e^{-|z|/\lambda_i}$ per volume and energy. Take the density constant in energy and set the common Fermi level to zero. The local CNL is at $U-\Phi$, so the excess electron density is $g(\Phi-U)$, where $g$ includes the decay, and the charge density is $\rho=e\,g(U-\Phi)$. The electrostatic potential is $-U/e$, and Poisson's equation becomes

$$(\varepsilon U')'=\frac{e^2}{\varepsilon_0}\,g\,(U-\Phi).$$

Put material $b$ at $z>0$ and write $w=U-\Phi_b$. Then

$$w''=\kappa_b^2e^{-z/\lambda_b}w,\qquad \kappa_b^2=\frac{e^2g_b}{\varepsilon_0\varepsilon_b}.$$

Define $s=\xi_b e^{-z/2\lambda_b}$ with $\xi_b=2\lambda_b\kappa_b$. Since $ds/dz=-s/2\lambda_b$,

$$w''=\frac{1}{4\lambda_b^2}\left(s^2\frac{d^2w}{ds^2}+s\frac{dw}{ds}\right),\qquad \kappa_b^2e^{-z/\lambda_b}=\frac{s^2}{4\lambda_b^2}.$$

This is the modified Bessel equation of order zero. Its solution $K_0(s)$ grows linearly in $z$ far away, which means a residual field, so we drop it. We keep $w=B\,I_0(s)$. Because $I_0(0)=1$, $B$ is the CNL energy far inside $b$. Side $a$ similarly has far value $A$.

Continuity of $U$ at the interface requires

$$A I_0(\xi_a)+\Phi_a=B I_0(\xi_b)+\Phi_b.$$

Using $I_0'=I_1$, the slopes are $+A\kappa_aI_1(\xi_a)$ on side $a$ and $-B\kappa_bI_1(\xi_b)$ on side $b$. With $t_i=\varepsilon_i\kappa_iI_1(\xi_i)$, continuity of $\varepsilon U'$ gives $At_a=-Bt_b$. Write $A=Ct_b$ and $B=-Ct_a$. The first condition becomes

$$C\,[t_bI_0(\xi_a)+t_aI_0(\xi_b)]=\Phi_b-\Phi_a.$$

The surviving misalignment is $B-A=-C(t_a+t_b)$. Comparing it with $S_{ab}(\Phi_a-\Phi_b)$ yields

$$S_{ab}=\frac{t_a+t_b}{t_bI_0(\xi_a)+t_aI_0(\xi_b)}.$$

The right side mixes both materials even though neither profile changed.

**Q:** Do ordinary-looking parameters make the factors noticeably different?

**A:** Here are three unnamed materials with round parameters:

| | $\Phi$ (eV) | $\varepsilon$ | $g$ (nm⁻³ eV⁻¹) | $\lambda$ (nm) |
|---|---|---|---|---|
| A | 5.0 | 10 | 4.0 | 0.40 |
| B | 4.2 | 4 | 2.0 | 0.20 |
| C | 5.8 | 2 | 0.5 | 0.15 |

The formula gives $S_{AB}=0.638$, $S_{BC}=0.873$ and $S_{CA}=0.874$. Direct numerical solution of Poisson's equation agrees with the formula to four decimals. The loop sum is

$$L=0.638(0.8)+0.873(-1.6)+0.874(0.8)\approx-0.187\ \text{eV}.$$

Two limits help in reading the formula. For weak screening on both sides, $\xi\to0$ and $I_0\to1$, so $S\to1$: there is almost no dipole. For very strong screening on side $a$, let $\varepsilon_a\kappa_a\to\infty$ at fixed $\xi_a$. Dividing numerator and denominator by $t_a$,

$$\frac1{S_{ab}}=\frac{(t_b/t_a)I_0(\xi_a)+I_0(\xi_b)}{1+t_b/t_a}\longrightarrow I_0(\xi_b).$$

The weakly screening side then sets the factor. For B against a very strong screener, the numerical solution gives 0.715, beside the limiting value 0.716. Against A the factor is 0.638, so that pair is still some way from the limit.

This motivates the rule of taking $S$ from the wider-gap material, provided that its partner screens far more strongly. Short of that limit the rule is only approximate, as the pair A–B shows.

**Q:** I still object on grounds of energy. Join the three materials into a ring and send an electron round. If the steps add to $-0.187$ eV, it gains energy on every lap.

**A:** You have counted the interfaces but left out the layers between them. In a static ring $U$ is single-valued, so

$$\sum_{\text{interfaces}}\Delta U+\sum_{\text{layers}}\Delta U=0.$$

The interface steps in $U$ are $O_{ij}+\chi_j-\chi_i$. The affinities cancel, so for isolated interfaces these steps sum to $L$. In a ring with thick layers, the finite potential changes are spread over large widths. The fields reaching the interfaces become weak, and the steps approach their isolated values. Hence

$$\sum_{\text{layers}}\Delta U\longrightarrow -L.$$

The electron meets interface steps totalling $L$ and an opposing energy change inside the layers. It returns with no gain. The Fermi level is flat throughout, so there is no electromotive force and no steady current.

For a ring of A, B and C, the bending summed over the layers is 0.182 eV with layers 40 nm thick and 0.184 eV at 80 nm. Removing an error proportional to inverse thickness gives 0.187 eV, which is $-L$. Giving all three materials the screening parameters of B, while keeping their different CNLs, makes the net bending zero to the four decimals printed. It is the unequal screening that opens the loop here.

**Q:** Then return to my gate stack. What should the direct offset from silicon to La2O3 be?

**A:** We use rough typical inputs and the empirical rule

$$S=\frac{1}{1+0.1(\varepsilon_\infty-1)^2},$$

where $\varepsilon_\infty$ is the optical dielectric constant, and we take $S$ from the wider-gap partner.

| | $\chi$ (eV) | $G$ (eV) | CNL above valence edge (eV) | $\varepsilon_\infty$ |
|---|---|---|---|---|
| Si | 4.05 | 1.1 | 0.2 | 12 |
| SiO2 | 0.90 | 9.0 | 4.5 | 2.25 |
| La2O3 | 2.00 | 6.0 | 2.4 | 4.0 |

Adding affinity and gap, then subtracting the CNL height, gives $\Phi=4.95$, 5.40 and 5.60 eV in that order. The conduction edges lie 0.90, 4.50 and 3.60 eV above their CNLs. The factor is 0.865 for both interfaces with SiO2 and 0.526 for silicon on La2O3. Thus

$$O_{\mathrm{Si\to SiO_2}}=3.60+0.865(-0.45)=3.211\ \text{eV},$$

$$O_{\mathrm{SiO_2\to La_2O_3}}=-0.90+0.865(-0.20)=-1.073\ \text{eV},$$

$$O_{\mathrm{Si\to La_2O_3}}=2.70+0.526(-0.65)=2.358\ \text{eV}.$$

Your route through SiO2 gives 2.138 eV. The direct offset is 2.358 eV, and the loop Si–SiO2–La2O3–Si has $L=-0.220$ eV.

**Q:** Which of these inputs controls the mismatch?

**A:** Order the gaps as $G_a<G_b<G_c$. The wider-gap rule sets $S_{ab}=S_b$ and $S_{bc}=S_{ca}=S_c$. Going from $a$ to $c$ to $b$ and back,

$$L=S_c(\Phi_a-\Phi_c)+S_c(\Phi_c-\Phi_b)+S_b(\Phi_b-\Phi_a)=(S_b-S_c)(\Phi_b-\Phi_a).$$

The CNL of the widest-gap material has dropped out. Here $L=(0.526-0.865)(0.65)=-0.220$ eV, whatever the CNL of SiO2. That independence comes from the rule giving both SiO2 interfaces the same factor; if the two factors differ, the SiO2 CNL enters $L$ multiplied by their difference.

Replace La2O3 by HfO2, with a rough CNL depth of 4.80 eV and the same factor of 0.526. Then $\Phi_b-\Phi_a=-0.15$ eV and $L=+0.051$ eV. The factors are just as unequal, but the CNLs of silicon and HfO2 nearly coincide. A nearly closed loop is therefore no evidence for a common factor.

**Q:** Would the 0.22 eV matter electrically?

**A:** Within the model, it shifts the flat-band voltage. Compare metal/La2O3/Si with metal/La2O3/SiO2/Si, keeping the metal contact and silicon doping fixed, with no fixed charge. Assume also that each interface stays neutral, so that neither oxide carries a field at flat band. This is an extra condition, as the ring shows: if the gap states on both sides of the thin SiO2 shared one Fermi level, charge could pass between them and leave a field in the SiO2. The simple shift below would then no longer apply. In the gap-state model above, with decay lengths of 0.15 to 0.3 nm and densities chosen so that $1/I_0(\xi)$ of each material equals its empirical factor, a shared Fermi level across 1 nm of SiO2 reverses the sign and gives about $-0.2$ V. Neutrality at the silicon interface for a given doping is likewise assumed, not derived, since states that followed the silicon Fermi level would be neutral at one Fermi position only. Let $\phi_M$ be the depth of the metal Fermi level below the La2O3 conduction edge. At zero field,

$$E_{F,M}-E_{C,\mathrm{Si}}=O_{\text{path}}-\phi_M.$$

The interlayer changes $O_{\text{path}}$ by $L$. Gate voltage is minus the metal-to-silicon Fermi-level difference divided by $e$, so the shift is $-L/e=+0.22$ V.

The La2O3 barrier also changes. For an electron starting at the silicon conduction edge, the WKB transmission exponent through thickness $d$ is

$$\Gamma=\frac{2\sqrt{2m}}{\hbar}\int_0^d\sqrt{O-eFz}\;dz.$$

Take $d=4$ nm, $F=1$ MV/cm and $m=0.25$ electron masses. The exponent falls from 30.09 at the direct offset to 28.51 at the stepped offset, so $e^{-\Gamma}$ rises by a factor of about 5. This isolates the change in barrier height: it omits tunnelling through the SiO2 and the voltage across it, so it does not say that the complete stack leaks more.

**Q:** Should I expect those shifts in a real device?

**A:** Not as predictions. The two offsets from silicon are close to the roughly 3.2 and 2.3 eV usually assigned to these interfaces, but $L$ is a small difference and is much less secure. Varying the CNLs by 0.2 eV and the factors by 0.05, with the two SiO2 factors kept equal, puts $L$ anywhere from $-0.46$ to $-0.06$ eV for La2O3, and from $-0.11$ to $+0.24$ eV for HfO2, where even the sign is undecided. A serious omission is an ionic dipole at the oxide–oxide interface. Unit charges 0.2 nm apart, at $2.4\times10^{13}$ cm⁻² and with relative permittivity 3.9, produce a step as large as $|L|$. Dipole shifts in lanthanum-containing gate stacks are roughly a few tenths of a volt, so they could cancel or outweigh the model's result. La2O3 also tends to form a silicate on SiO2, which replaces the assumed interface by another.

Two further corrections, fixed charge and heating, are smaller for the flat-band shift. If both stacks have the same fixed charge of $10^{12}$ cm⁻² at the silicon surface, its field across the extra 1 nm of SiO2 changes the shift by 0.046 V. Heating to 400 K reduces the silicon gap by roughly 0.03 eV; if the silicon CNL depth falls by the same amount, $L$ changes by about 0.01 eV. Gap states decaying over an assumed 0.3 nm retain 3.6% of their density across 1 nm, so the two sets of gap states overlap little. Small overlap alone does not make the interfaces independent: they must also exchange no charge through the SiO2, as assumed above. For tunnelling, an ideal image force from the silicon side alone, leaving out the metal's, lowers the barrier maximum by 0.19 eV at 1 MV/cm for a relative permittivity of 4. If the image plane lies at the La2O3 edge in both cases, both exponents fall by about 1.1 and the factor stays near 5. With SiO2 present, however, the silicon lies 1 nm further back. Moving the image plane there, with a permittivity of 4 throughout, lowers the factor to about 2; a permittivity of 2.25 throughout would give about 1.4. The factor also depends on the uncertain $L$: without the image force, and with the direct offset held at 2.358 eV, the range given above for La2O3 puts it anywhere from about 1.5 to 30. It is an indication of sensitivity only.

**Q:** When may I still add offsets, then?

**A:** Within this linear model, you may add them for any CNLs when one factor serves all three pairs. You may also add them approximately when your own numbers make $L$ small compared with the accuracy you need. Otherwise, calculate or measure the interface you actually have. In your case, 2.14 eV describes La2O3 reached through SiO2 at zero field, and 2.36 eV describes La2O3 touching silicon. They are offsets of two different structures.

## Values computed for the example and the checks

```
Model: Phi eV, eps, g0 1/(nm3 eV), decay nm
 A: 5.0, 10, 4.0, 0.40
 B: 4.2, 4, 2.0, 0.20
 C: 5.8, 2, 0.5, 0.15
S_AB: Poisson 0.6384, Bessel 0.6384
S_BC: Poisson 0.8728, Bessel 0.8728
S_CA: Poisson 0.8735, Bessel 0.8735
1/I0 of B 0.7163, of C 0.9055
S of B against very strong screener 0.7153
Model loop sum A-B-C-A -0.1869 eV
Ring bending, 40 nm layers 0.1818 eV
Ring bending, 80 nm layers 0.1844 eV
Ring bending, extrapolated 0.1869 eV
Ring bending, equal screening 0.0000 eV
Rough inputs: chi, gap, CNL above VB (eV), eps_inf
 Si: 4.05, 1.1, 0.2, 12.00
 SiO2: 0.90, 9.0, 4.5, 2.25
 La2O3: 2.00, 6.0, 2.4, 4.00
 HfO2: 2.50, 6.0, 3.7, 4.00
 Si: Phi 4.95 eV, S 0.076
 SiO2: Phi 5.40 eV, S 0.865
 La2O3: Phi 5.60 eV, S 0.526
 HfO2: Phi 4.80 eV, S 0.526
Step Si to SiO2 3.211 eV
Step SiO2 to La2O3 -1.073 eV
Si to La2O3: direct 2.358, via SiO2 2.138 eV
Loop Si-SiO2-La2O3-Si -0.220 eV
Loop Si-SiO2-HfO2-Si 0.051 eV
Flat-band shift by SiO2 interlayer 0.220 V
Accidental closure: S 0.9, 0.5 and 0.777
Uncertainty taken: CNL 0.2 eV, S 0.05
 La2O3 loop range -0.460 to -0.060 eV
 HfO2 loop range -0.110 to 0.241 eV
La2O3 4 nm, 1 MV/cm, mass 0.25 m_e
 Tunnel exponent direct 30.09
 Tunnel exponent via SiO2 28.51
 Transmission ratio via/direct 4.85
 Image-force lowering 0.190 eV
Fixed charge 1e+12 cm^-2, 1 nm SiO2, eps 3.9: 0.046 V
Unit dipoles 0.2 nm long to match loop 2.37e+13 cm^-2
Gap-state overlap, 1 nm layer, decay 0.3 nm: 0.036
Heating to 400 K: Si gap 0.03, loop 0.010 eV
Loop voltage over 5 nm oxide 0.44 MV/cm
```
